# Threading Dislocation Density in a Graded Buffer at Steady State: verification in Python

```python
"""
Result under test: a graded film relaxing at steady state has thread density
    rho = 2 * R * g / (b_eff * v)
R: growth rate, g: misfit gradient, b_eff: Burgers component in the interface
and normal to the misfit line, v: in-plane thread speed averaged over all
threads. Two equal orthogonal arrays of misfit lines relax the film.
Lengths are in nm, times in s, temperatures in K, energies in eV.
Model parameters are round values in the rough regime of SiGe buffers on Si.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

# Chosen model parameters
lattice = 0.55
growth_rate = 0.3
gradient = 4.0e-6
thickness = 3000.0
speed_ref = 1.0e4          # thread speed at strain_ref and temperature
strain_ref = 1.0e-3        # mean elastic strain driving the thread
exponent = 2               # speed proportional to strain**exponent
temperature = 1100.0
barrier = 2.2
poisson = 0.28
wafer_width = 2.0e8
expansion_difference = 1.0e-6
use_temperature = 300.0
pinned_fraction = 0.3
k_ev = constants.k / constants.e

# Slip geometry: enumerate {111}<110> systems on a (001) film
burgers = lattice / np.sqrt(2)
edge_components = []
slip_tensors = []
biaxial = np.diag([1.0, 1.0, 0.0])
plane_normals = [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (-1, -1, 1)]
directions = [d for d in itertools.product((-1, 0, 1), repeat=3)
              if np.count_nonzero(d) == 2]
for normal in plane_normals:
    n = np.array(normal) / np.sqrt(3)
    in_plane = np.array([n[0], n[1], 0.0])
    sin_tilt = np.linalg.norm(in_plane)
    across = in_plane / sin_tilt
    for direction in directions:
        b = 0.5 * lattice * np.array(direction)
        if abs(b @ n) > 1e-12:
            continue
        resolved = b @ biaxial @ n
        if resolved <= 1e-12:
            continue       # unstressed system, or the opposite sign of b
        edge_components.append(b @ across)
        # swept slip area per film volume, for unit thread travel per area
        slip_tensors.append((np.outer(b, n) + np.outer(n, b)) / 2 / sin_tilt)
        # film stress does work stress*b_eff per unit height and travel
        assert np.isclose(resolved / sin_tilt, b @ across)
assert len(edge_components) == 8
b_eff = float(np.mean(edge_components))
assert np.allclose(edge_components, burgers / 2)
mean_slip = np.mean(slip_tensors, axis=0)
assert np.allclose(mean_slip, np.diag([b_eff / 2, b_eff / 2, -b_eff]))

density = 2 * growth_rate * gradient / (b_eff * speed_ref)

# Count lines laid by random threads in a periodic square patch
rng = np.random.default_rng(7)
patch = 2.0e6
count = 20000
duration = 300.0
speeds = rng.gamma(4.0, speed_ref / 4.0, count)
speeds[rng.random(count) < pinned_fraction] = 0.0
along_x = rng.random(count) < 0.5
start = rng.random(count) * patch
sense = rng.choice([-1.0, 1.0], count)
finish = start + sense * speeds * duration
array_strains = []
for group in (along_x, ~along_x):
    crossings = []
    for test_line in np.linspace(0, patch, 50, endpoint=False):
        turns = (np.floor((finish[group] - test_line) / patch)
                 - np.floor((start[group] - test_line) / patch))
        crossings.append(np.abs(turns).sum())
    array_strains.append(b_eff * np.mean(crossings) / patch)
counted_rate = np.mean(array_strains) / duration
patch_density = count / patch**2
balance_rate = b_eff * patch_density * speeds.mean() / 2
assert abs(counted_rate / balance_rate - 1) < 0.01
# random division of threads between arrays gives about one percent noise
assert np.allclose(array_strains, balance_rate * duration, rtol=0.05)


def grow(rho, rate, grade, cell=2.0, rise=0.5):
    """Grow the film; put each new line where film stress does most work."""
    cells = int(thickness / cell)
    misfit = grade * (np.arange(cells) + 0.5) * cell
    lines = np.zeros(cells)
    heights, surface, speed_history = [], [], []
    for step in range(1, int(thickness / rise) + 1):
        height = step * rise
        top = int(height / cell)
        speed = 0.0
        if top:
            strain = misfit[:top] - b_eff * np.cumsum(lines[:top])
            work = np.cumsum(strain[::-1])[::-1]
            place = int(np.argmax(work))
            mean_strain = max(work[place] / (top - place), 0.0)
            speed = speed_ref * (mean_strain / strain_ref)**exponent
            lines[place] += 0.5 * rho * speed * rise / rate
        heights.append(height)
        surface.append(grade * height - b_eff * lines.sum())
        speed_history.append(speed)
    return (np.array(heights), np.array(surface),
            np.array(speed_history), lines / cell)


# Final speeds must follow the balance when each input is changed
cases = [(1, 1, 1), (2, 1, 1), (1, 2, 1), (1, 1, 2)]
simulated_speeds = []
for factor_rho, factor_rate, factor_grade in cases:
    rho = density * factor_rho
    rate = growth_rate * factor_rate
    grade = gradient * factor_grade
    heights, surface, history, line_density = grow(rho, rate, grade)
    late_speed = history[-800:].mean()
    simulated_speeds.append(late_speed)
    rho_from_balance = 2 * rate * grade / (b_eff * late_speed)
    assert abs(rho_from_balance / rho - 1) < 0.01
    needed_speed = 2 * rate * grade / (b_eff * rho)
    steady = 2 * strain_ref * (needed_speed / speed_ref)**(1 / exponent)
    predicted = steady * np.tanh(grade * heights / steady)
    # finite cells shift the strain by a small part of its steady value
    assert np.max(np.abs(surface - predicted)) < 0.02 * steady
    deep_lines = line_density[250:750].mean()
    assert abs(deep_lines * b_eff / grade - 1) < 0.02
    if (factor_rho, factor_rate, factor_grade) == (1, 1, 1):
        base_surface = surface[-1]
        base_deep_lines = deep_lines

surface_strain = 2 * strain_ref
cap = surface_strain / gradient
settling = cap * np.arctanh(0.99)

# Biaxial modulus in units of the shear modulus, checked with Hooke's law
modulus = 2 * (1 + poisson) / (1 - poisson)
lame = 2 * poisson / (1 - 2 * poisson)
normal_strain = -2 * lame / (lame + 2)
assert np.isclose(2 * lame + lame * normal_strain + 2, modulus)


def edge_energy_angle(angle):
    """Edge-line energy density times r squared, with G = b = 1."""
    x, y = np.cos(angle), np.sin(angle)
    scale = 1 / (2 * np.pi * (1 - poisson))
    sxx = -scale * y * (3 * x * x + y * y)
    syy = scale * y * (x * x - y * y)
    sxy = scale * x * (x * x - y * y)
    return (sxx**2 + syy**2 + 2 * sxy**2 - poisson * (sxx + syy)**2) / 4


edge_prefactor = quad(edge_energy_angle, 0, 2 * np.pi)[0]
assert np.isclose(edge_prefactor, 1 / (4 * np.pi * (1 - poisson)))
# A 60-degree line has b*sin(60) edge and b*cos(60) screw character
line_prefactor = burgers**2 * (0.75 * edge_prefactor + 0.25 / (4 * np.pi))


def line_strain(depth):
    """Mean film strain needed to pay for the new misfit line."""
    return (line_prefactor * np.log(depth / burgers)
            / (modulus * b_eff * depth))


cap_with_tension = brentq(
    lambda c: gradient * c / 2 - line_strain(c) - strain_ref, 100, 3000)
assert cap_with_tension > cap

# Rough length scale on which the stress of one crossing line compares with
# the mean film stress. Angular factors, resolution on the thread's slip system
# and the free surface are left out, so it is not a blocking distance.
reach = b_eff / (2 * np.pi * (1 - poisson) * modulus * strain_ref)
bundle = cap / reach

# Losses at the edge of a square wafer with edges along the glide directions,
# if threads moved at the steady speed from the start of growth. The slow start
# in the growth model makes the travel and the loss smaller.
growth_time = thickness / growth_rate
travel = speed_ref * growth_time
edge_loss = travel / wafer_width
positions = rng.random(200000) * wafer_width
assert abs(np.mean(positions + travel > wafer_width) - edge_loss) < 0.01


def thermal_factor(other_temperature):
    """Thread speed relative to the growth temperature, at equal strain."""
    return np.exp(-barrier / k_ev * (1 / other_temperature - 1 / temperature))


cooler = temperature - 50
thermal_strain = expansion_difference * (temperature - use_temperature)
final_misfit = gradient * thickness

print(f"lattice parameter: {lattice:.3f} nm")
print(f"Burgers length b: {burgers:.4f} nm")
print(f"effective component b_eff: {b_eff:.4f} nm")
print(f"active slip systems: {len(edge_components)}")
print(f"growth rate R: {growth_rate:.2f} nm/s")
print(f"misfit gradient g: {gradient:.2e} 1/nm")
print(f"film thickness: {thickness:.0f} nm")
print(f"final misfit: {final_misfit:.4f}")
print(f"misfit strain rate R*g: {growth_rate * gradient:.3e} 1/s")
print(f"mean thread speed v: {speed_ref:.3e} nm/s")
print(f"thread density: {density:.4e} 1/nm^2")
print(f"thread density, converted: {density * 1e14:.4e} 1/cm^2")
print(f"mean thread spacing rho^(-1/2): {density**-0.5:.3e} nm")
print(f"random threads counted: {count}")
print(f"counted/balance strain rate: {counted_rate / balance_rate:.4f}")
for case, value in zip(cases, simulated_speeds):
    print(f"growth model, rho,R,g times {case}: v = {value:.4e} nm/s")
print(f"growth model surface strain: {base_surface:.4e}")
print(f"steady surface strain, formula: {surface_strain:.4e}")
print(f"mean driving strain: {strain_ref:.2e}")
print(f"speed exponent: {exponent}")
print(f"line-free cap: {cap:.1f} nm")
print(f"thickness to 99% steady strain: {settling:.0f} nm")
print(f"deep lines, growth model: {base_deep_lines:.4e} 1/nm^2")
print(f"deep lines, g/b_eff: {gradient / b_eff:.4e} 1/nm^2")
print(f"Poisson ratio: {poisson:.2f}")
print(f"line-tension strain at that cap: {line_strain(cap):.3e}")
print(f"rough cap estimate with line tension: {cap_with_tension:.1f} nm")
print(f"surface strain with tension: {gradient * cap_with_tension:.3e}")
print(f"rough stress length scale of one crossing line: {reach:.1f} nm")
print(f"line-free cap / that length scale: {bundle:.0f}")
print(f"pinned fraction considered: {pinned_fraction:.2f}")
print(f"total density factor if pinned: {1 / (1 - pinned_fraction):.3f}")
print(f"growth time: {growth_time:.3e} s")
print(f"thread travel if always at steady speed: {travel:.3e} nm")
print(f"wafer width: {wafer_width:.3e} nm")
print(f"fraction lost at edge if always at steady speed: {edge_loss:.3f}")
print(f"growth temperature: {temperature:.0f} K")
print(f"glide barrier: {barrier:.2f} eV")
print(f"density factor at {cooler:.0f} K: {1 / thermal_factor(cooler):.2f}")
print(f"expansion difference: {expansion_difference:.1e} 1/K")
print(f"thermal strain on cooling: {thermal_strain:.2e}")
print(f"thermal strain/final misfit: {thermal_strain / final_misfit:.3f}")
print(f"temperature of use: {use_temperature:.0f} K")
print(f"thread speed in use: "
      f"{speed_ref * thermal_factor(use_temperature):.1e} nm/s")
print("all tests passed")
```

Running it gives:

```
lattice parameter: 0.550 nm
Burgers length b: 0.3889 nm
effective component b_eff: 0.1945 nm
active slip systems: 8
growth rate R: 0.30 nm/s
misfit gradient g: 4.00e-06 1/nm
film thickness: 3000 nm
final misfit: 0.0120
misfit strain rate R*g: 1.200e-06 1/s
mean thread speed v: 1.000e+04 nm/s
thread density: 1.2342e-09 1/nm^2
thread density, converted: 1.2342e+05 1/cm^2
mean thread spacing rho^(-1/2): 2.846e+04 nm
random threads counted: 20000
counted/balance strain rate: 1.0000
growth model, rho,R,g times (1, 1, 1): v = 9.9940e+03 nm/s
growth model, rho,R,g times (2, 1, 1): v = 5.0000e+03 nm/s
growth model, rho,R,g times (1, 2, 1): v = 1.9973e+04 nm/s
growth model, rho,R,g times (1, 1, 2): v = 2.0000e+04 nm/s
growth model surface strain: 2.0009e-03
steady surface strain, formula: 2.0000e-03
mean driving strain: 1.00e-03
speed exponent: 2
line-free cap: 500.0 nm
thickness to 99% steady strain: 1323 nm
deep lines, growth model: 2.0569e-05 1/nm^2
deep lines, g/b_eff: 2.0570e-05 1/nm^2
Poisson ratio: 0.28
line-tension strain at that cap: 3.220e-04
rough cap estimate with line tension: 631.6 nm
surface strain with tension: 2.526e-03
rough stress length scale of one crossing line: 12.1 nm
line-free cap / that length scale: 41
pinned fraction considered: 0.30
total density factor if pinned: 1.429
growth time: 1.000e+04 s
thread travel if always at steady speed: 1.000e+08 nm
wafer width: 2.000e+08 nm
fraction lost at edge if always at steady speed: 0.500
growth temperature: 1100 K
glide barrier: 2.20 eV
density factor at 1050 K: 3.02
expansion difference: 1.0e-06 1/K
thermal strain on cooling: 8.00e-04
thermal strain/final misfit: 0.067
temperature of use: 300 K
thread speed in use: 1.3e-23 nm/s
all tests passed
```
